# Inertial mass and limiting speed of an undamped ferroelectric domain wall: a numerical check

```python
"""
Result under test: a neutral 180-degree wall in an undamped ferroelectric with
  energy density (m/2) P_t^2 + (g/2) P_x^2 + (a/(4 P0^2)) (P^2 - P0^2)^2
has mass per area M = m sigma/g and limiting speed c = sqrt(g/m).
P: polarization, P0: its domain value, m: polarization inertia, g: gradient
stiffness, a: well coefficient, sigma: energy per area of the wall at rest.
The up domain is on the left, so a positive field drives the wall to the right.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp


def wall_energy(g, a, p0):
    return 2 * np.sqrt(2) / 3 * p0**2 * np.sqrt(g * a)


# Symbolic check that the contracted wall solves the equation of motion.
x_s, t_s, v_s = sp.symbols("x t v", real=True)
m_s, g_s, a_s, p_s = sp.symbols("m g a P0", positive=True)
width_s = sp.sqrt(2 * (g_s - m_s * v_s**2) / a_s)
P_s = -p_s * sp.tanh((x_s - v_s * t_s) / width_s)
residual = (m_s * sp.diff(P_s, t_s, 2) - g_s * sp.diff(P_s, x_s, 2)
            - a_s * P_s + a_s * P_s**3 / p_s**2)
assert sp.simplify(residual) == 0

# Reduced units for the numerical tests: a = P0 = 1, unequal m and g.
M_IN, G_ST = 2.0, 3.0
LIMIT = np.sqrt(G_ST / M_IN)
SIGMA = wall_energy(G_ST, 1.0, 1.0)
MASS = M_IN * SIGMA / G_ST


def well(p, sixth):
    y = p * p - 1
    return 0.25 * y**2 * (1 + sixth * y)


def well_slope(p, sixth):
    y = p * p - 1
    return p * y * (1 + sixth * y) + 0.5 * sixth * p * y**2


def shoot_wall(speed, sixth=0.0):
    """Integrate half of a steady wall; return its full energy and momentum
    integral of P_x^2, found without using the analytic profile."""
    stiff = G_ST - M_IN * speed**2

    def rhs(s, y):
        p, q = y[:2]
        energy = 0.5 * (G_ST + M_IN * speed**2) * q*q + well(p, sixth)
        return [q, well_slope(p, sixth) / stiff, energy, q*q]

    def centre(s, y):
        return y[0]
    centre.terminal = True
    eps = 1e-4
    sol = solve_ivp(rhs, (0, 100), [1-eps, -eps*np.sqrt(2/stiff), 0, 0],
                    events=centre, rtol=1e-10, atol=1e-13)
    assert len(sol.t_events[0]) == 1
    return 2 * sol.y[2, -1], 2 * sol.y[3, -1]


rest_energy, rest_gradient = shoot_wall(0.0)
assert abs(rest_energy / SIGMA - 1) < 1e-5
assert abs(M_IN * rest_gradient / MASS - 1) < 1e-5
for fraction in (0.3, 0.8):
    speed = fraction * LIMIT
    gamma = 1 / np.sqrt(1 - fraction**2)
    energy, gradient = shoot_wall(speed)
    assert abs(energy / (gamma * SIGMA) - 1) < 1e-5
    assert abs(M_IN * speed * gradient / (MASS * gamma * speed) - 1) < 1e-5
# The mass relation must also hold for a well that is not quartic.
six_energy, six_gradient = shoot_wall(0.0, sixth=0.5)
assert abs(six_energy / SIGMA - 1) > 0.02
assert abs(M_IN * six_gradient / (M_IN * six_energy / G_ST) - 1) < 1e-5
# Above the limiting speed the profile oscillates about one domain value.
fast_stiff = G_ST - M_IN * (1.1 * LIMIT)**2
fast = solve_ivp(lambda s, y: [y[1], well_slope(y[0], 0) / fast_stiff],
                 (0, 60), [0.9, 0], rtol=1e-9, atol=1e-11, max_step=0.1)
assert fast.y[0].min() > 0.85 and fast.y[0].max() > 1.05


def evolve(profile, m, g, a, p0, field, dx, dt, steps, damping=0.0):
    """Yield successive polarization profiles, starting from rest."""
    def acceleration(p):
        difference = np.diff(p)
        laplacian = np.zeros_like(p)
        laplacian[:-1] += difference
        laplacian[1:] -= difference
        return (g*laplacian/dx**2 + a*p - a*p**3/p0**2 + field) / m
    old = profile.copy()
    now = old + 0.5 * dt**2 * acceleration(old)
    h = 0.5 * damping * dt
    for _ in range(steps):
        yield now
        new = (2*now - (1-h)*old + dt**2*acceleration(now)) / (1+h)
        old, now = now, new


def wall_path(m, g, a, p0, field, dx, duration, cells, start,
              damping=0.0, courant=0.5):
    """Track the foremost crossing of the field-shifted wall centre."""
    dt = courant * dx / np.sqrt(g / m)
    x = (np.arange(cells) - start - 0.5) * dx
    shift = field / (2 * a)
    initial = -p0 * np.tanh(x / np.sqrt(2 * g / a)) + shift
    steps = int(np.ceil(duration / dt)) + 1
    positions = [0.0]
    for p in evolve(initial, m, g, a, p0, field, dx, dt, steps, damping):
        i = min(np.flatnonzero(p > shift)[-1], cells - 2)
        positions.append(x[i] + dx * (p[i]-shift) / (p[i]-p[i+1]))
    return dt * np.arange(steps + 1), np.array(positions)


# Direct motion under a weak field gives the mass and approach to the limit.
TEST_FIELD = 0.02
accel = 2 * TEST_FIELD / MASS
unit_time = LIMIT / accel
times, path = wall_path(M_IN, G_ST, 1, 1, TEST_FIELD, 0.05,
                        2.05 * unit_time, 2400, 200)
early = 0.2 * unit_time
measured_mass = TEST_FIELD * early**2 / np.interp(early, times, path)
assert abs(measured_mass / MASS - 1) < 0.025  # includes finite-speed bias
for q in (1.0, 2.0):
    expected = LIMIT**2 / accel * (np.sqrt(1 + q*q) - 1)
    assert abs(np.interp(q*unit_time, times, path) / expected - 1) < 0.015
window = np.array([1.95, 2.05]) * unit_time
late_speed = np.diff(np.interp(window, times, path))[0] / np.diff(window)[0]
late_expected = LIMIT * 2 / np.sqrt(5)
assert abs(late_speed / late_expected - 1) < 0.015

# Damping must give the terminal speed of the momentum balance.
test_damping = 0.06
times, path = wall_path(M_IN, G_ST, 1, 1, TEST_FIELD, 0.05, 130,
                        2400, 200, damping=test_damping)
damped_speed = np.diff(np.interp([115, 130], times, path))[0] / 15
q_drag = accel / (test_damping * LIMIT)
damped_expected = LIMIT * q_drag / np.sqrt(1 + q_drag**2)
assert abs(damped_speed / damped_expected - 1) < 0.02

# A local disturbance must stay inside the signal cone, yet reach its edge.
# The numerical stencil itself could carry signals at twice the limit.
dx = 0.05
x = np.arange(-30, 30 + dx/2, dx)
base = -np.tanh(x / np.sqrt(2 * G_ST))
bump = np.where(abs(x) < 2, 0.2 * np.cos(np.pi*x/4)**4, 0)
dt = 0.5 * dx / LIMIT
steps = int(round(6 / LIMIT / dt))
for plain, changed in zip(
        evolve(base, M_IN, G_ST, 1, 1, 0, dx, dt, steps),
        evolve(base + bump, M_IN, G_ST, 1, 1, 0, dx, dt, steps)):
    pass
difference = abs(changed - plain)
edge = LIMIT * steps * dt + 2
assert difference[abs(x) > edge + 1].max() < 1e-5
assert difference[(abs(x) < edge) & (abs(x) > edge - 1.5)].max() > 1e-3

# Worked example, SI internally; round values in a perovskite regime.
p0, a, g, m = 0.75, 8e8, 6e-11, 2e-18
field, cell, temperature = 5e7, 4e-10, 300.0
linewidth, density, strain, sound = 1e12, 8000.0, 0.015, 5000.0
sigma = wall_energy(g, a, p0)
mass, limit = m * sigma / g, np.sqrt(g / m)
width = np.sqrt(2 * g / a)
soft_frequency = np.sqrt(2 * a / m) / (2 * np.pi)
acceleration = 2 * p0 * field / mass
fraction = 0.9
gamma = 1 / np.sqrt(1 - fraction**2)
rise_time = gamma * fraction * limit / acceleration
rise_distance = limit**2 / acceleration * (gamma - 1)
intrinsic_field = 2 * a * p0 / (3 * np.sqrt(3))


def chain_energy(spacing, on_site):
    """Relax one half of an odd discrete wall and return energy per area."""
    coupling = g / (a * spacing**2)
    count = int(np.ceil(12 * width / spacing))
    index = np.arange(count) + (1.0 if on_site else 0.5)
    u = np.tanh(index * spacing / width)
    for _ in range(40):
        left = np.r_[0.0 if on_site else -u[0], u[:-1]]
        right = np.r_[u[1:], 1.0]
        force = coupling * (2*u - left - right) - u + u**3
        matrix = np.diag(2*coupling - 1 + 3*u*u)
        matrix -= coupling * (np.eye(count, k=1) + np.eye(count, k=-1))
        if not on_site:
            matrix[0, 0] += coupling
        change = np.linalg.solve(matrix, force)
        u -= change
        if abs(change).max() < 1e-12:
            break
    assert abs(change).max() < 1e-10
    middle = [0.0] if on_site else []
    full = np.r_[-1, -u[::-1], middle, u, 1]
    reduced = (0.25 * np.sum((1-full**2)**2)
               + 0.5 * coupling * np.sum(np.diff(full)**2))
    return a * p0**2 * spacing * reduced


assert abs(chain_energy(width / 20, True) / sigma - 1) < 2e-3
barrier = abs(chain_energy(cell, True) - chain_energy(cell, False))


def chain_wall_moves(reduced_field):
    coupling = g / (a * cell**2)
    u = -np.tanh((np.arange(40) - 14.5) * cell / width)
    start_count = np.count_nonzero(u > 0)
    for _ in range(4000):
        difference = np.diff(u)
        force = u - u**3 + reduced_field
        force[:-1] += coupling * difference
        force[1:] -= coupling * difference
        u += 0.2 * force
    return np.count_nonzero(u > 0) > start_count + 2


low, high = 0.0, 0.3
assert not chain_wall_moves(low) and chain_wall_moves(high)
for _ in range(12):
    middle = 0.5 * (low + high)
    if chain_wall_moves(middle):
        high = middle
    else:
        low = middle
pinning_field = high * a * p0
sine_estimate = np.pi * barrier / (2 * p0 * cell)
assert 0.5 < pinning_field / sine_estimate < 2

damping = 2 * np.pi * linewidth
q_drag = acceleration / (damping * limit)
drag_speed = limit * q_drag / np.sqrt(1 + q_drag**2)
lattice_speeds = []
for rate in (0.0, damping):
    times, path = wall_path(m, g, a, p0, field, cell, 4e-12, 400, 150,
                            damping=rate, courant=0.05)
    lattice_speeds.append(
        np.diff(np.interp([2e-12, 4e-12], times, path))[0] / 2e-12)
strain_mass = density * strain**2 * 4 * width / 3
induced_field = const.mu_0 * limit**2 * p0
cell_energy = sigma * cell**2 / const.e
thermal_energy = const.k * temperature / const.e

print("REDUCED-UNIT TESTS (a = P0 = 1)")
print(f"inertia m, stiffness g: {M_IN:.1f}, {G_ST:.1f}")
print(f"mass from early driven motion: {measured_mass:.4f}")
print(f"mass from m sigma/g: {MASS:.4f}")
print(f"late driven speed / limit, simulated: {late_speed/LIMIT:.4f}")
print(f"late driven speed / limit, formula: {late_expected/LIMIT:.4f}")
print(f"damped speed / limit, simulated: {damped_speed/LIMIT:.4f}")
print(f"damped speed / limit, formula: {damped_expected/LIMIT:.4f}")
print("EXAMPLE INPUTS")
print(f"domain polarization P0: {p0*100:.1f} uC/cm2")
print(f"well coefficient a: {a:.2e} J m/C2")
print(f"gradient stiffness g: {g:.2e} J m3/C2")
print(f"polarization inertia m: {m:.2e} J m s2/C2")
print(f"driving field: {field/1e8:.2f} MV/cm")
print("EXAMPLE RESULTS")
print(f"soft-mode frequency: {soft_frequency/1e12:.2f} THz")
print(f"tanh width w: {width*1e9:.3f} nm")
print(f"wall energy sigma: {sigma*1e3:.1f} mJ/m2")
print(f"wall mass per area: {mass:.3e} kg/m2")
print(f"wall mass per area, converted: {mass*1e8:.3f} ng/cm2")
print(f"wall mass per cell area: {mass*cell**2/const.atomic_mass:.3f} u")
print(f"limiting speed: {limit:.0f} m/s")
print(f"limiting speed, converted: {limit/1000:.3f} nm/ps")
print(f"initial acceleration: {acceleration:.3e} m/s2")
print(f"chosen fraction of limiting speed: {fraction:.2f}")
print(f"time to that speed: {rise_time*1e12:.3f} ps")
print(f"distance to that speed: {rise_distance*1e9:.2f} nm")
print(f"contracted width at that speed: {width/gamma*1e9:.3f} nm")
print(f"uniform polarization shift: {field/(2*a)*100:.2f} uC/cm2")
print(f"uniform-switching field: {intrinsic_field/1e8:.2f} MV/cm")
print("NEGLECTED EFFECTS, ROUGH INPUTS AND SIZES")
print(f"lattice spacing: {cell*1e9:.2f} nm")
print(f"lattice barrier: {barrier*1e3:.2f} mJ/m2")
print(f"barrier / continuum wall energy: {barrier/sigma:.4f}")
print(f"static unpinning field: {pinning_field/1e8:.3f} MV/cm")
print(f"undamped chain speed, 2 to 4 ps: {lattice_speeds[0]:.0f} m/s")
print(f"soft-mode linewidth: {linewidth/1e12:.2f} THz")
print(f"momentum decay time: {1e12/damping:.3f} ps")
print(f"damped continuum speed: {drag_speed:.0f} m/s")
print(f"damped chain speed, 2 to 4 ps: {lattice_speeds[1]:.0f} m/s")
print(f"mass density: {density/1000:.1f} g/cm3")
print(f"strain change of a free layer, unclamped by domains: {strain:.3f}")
print(f"strain mass / polarization mass, high estimate from free-layer strain: {strain_mass/mass:.3f}")
print(f"longitudinal sound speed: {sound:.0f} m/s")
print(f"limiting speed / sound speed: {limit/sound:.3f}")
print(f"induced field at limiting speed, without larger radiated part: {induced_field/1e8:.2e} MV/cm")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {thermal_energy:.4f} eV")
print(f"wall energy per cell area: {cell_energy:.4f} eV")
print("all good")
```

Running it gives:

```
REDUCED-UNIT TESTS (a = P0 = 1)
inertia m, stiffness g: 2.0, 3.0
mass from early driven motion: 1.0990
mass from m sigma/g: 1.0887
late driven speed / limit, simulated: 0.8944
late driven speed / limit, formula: 0.8944
damped speed / limit, simulated: 0.4471
damped speed / limit, formula: 0.4472
EXAMPLE INPUTS
domain polarization P0: 75.0 uC/cm2
well coefficient a: 8.00e+08 J m/C2
gradient stiffness g: 6.00e-11 J m3/C2
polarization inertia m: 2.00e-18 J m s2/C2
driving field: 0.50 MV/cm
EXAMPLE RESULTS
soft-mode frequency: 4.50 THz
tanh width w: 0.387 nm
wall energy sigma: 116.2 mJ/m2
wall mass per area: 3.873e-09 kg/m2
wall mass per area, converted: 0.387 ng/cm2
wall mass per cell area: 0.373 u
limiting speed: 5477 m/s
limiting speed, converted: 5.477 nm/ps
initial acceleration: 1.936e+16 m/s2
chosen fraction of limiting speed: 0.90
time to that speed: 0.584 ps
distance to that speed: 2.00 nm
contracted width at that speed: 0.169 nm
uniform polarization shift: 3.12 uC/cm2
uniform-switching field: 2.31 MV/cm
NEGLECTED EFFECTS, ROUGH INPUTS AND SIZES
lattice spacing: 0.40 nm
lattice barrier: 4.75 mJ/m2
barrier / continuum wall energy: 0.0409
static unpinning field: 0.249 MV/cm
undamped chain speed, 2 to 4 ps: 3042 m/s
soft-mode linewidth: 1.00 THz
momentum decay time: 0.159 ps
damped continuum speed: 2686 m/s
damped chain speed, 2 to 4 ps: 1761 m/s
mass density: 8.0 g/cm3
strain change of a free layer, unclamped by domains: 0.015
strain mass / polarization mass, high estimate from free-layer strain: 0.240
longitudinal sound speed: 5000 m/s
limiting speed / sound speed: 1.095
induced field at limiting speed, without larger radiated part: 2.83e-07 MV/cm
temperature: 300 K
thermal energy: 0.0259 eV
wall energy per cell area: 0.1160 eV
all good
```
